\section*{Slonczewski's Effective Spin Polarization for a Thick Rectangular Tunnel Barrier}

\section{Transmission between two free-electron ferromagnets}

\subsection{The result}

Two ferromagnets are separated by a thick rectangular barrier, and their magnetizations make an angle $\theta$. If the electrons are free apart from a uniform exchange splitting in each magnet, the conductance at low bias is
\begin{equation}
G(\theta)=G_0\left(1+P_LP_R\cos\theta\right),
\label{eq:law}
\end{equation}
where each of the two polarizations $P_L$ and $P_R$ belongs to one magnet together with the barrier:
\begin{equation}
P=\frac{k_\uparrow-k_\downarrow}{k_\uparrow+k_\downarrow}\;
\frac{\kappa^2-k_\uparrow k_\downarrow}{\kappa^2+k_\uparrow k_\downarrow}.
\label{eq:P}
\end{equation}
Here $k_\uparrow$ and $k_\downarrow$ are the Fermi wavevectors of majority and minority electrons in that magnet, and $\kappa$ is the decay constant of the wave function in the barrier at the Fermi energy. The first fraction is the polarization of the bulk density of states. The second lies between $-1$ and $1$ and comes from the matching of waves at the interface. It can reverse the sign of $P$.

Equation (\ref{eq:P}) is the leading term for large barrier thickness $d$, with both wavevectors real. This first part derives it for electrons that strike the barrier at normal incidence. The second part sums over all directions of incidence, which shows how thick the barrier must be.

\subsection{Model and conventions}

The $x$ axis is normal to the layers. The left magnet fills $x<0$, the barrier $0<x<d$, and the right magnet $x>d$. All interfaces are sharp and flat. The electron mass $m$ is the same in all three regions.

In each magnet the exchange field is treated in mean field, as a constant potential that differs for the two spin directions. The label $\uparrow$ denotes the majority spin, whose band bottom is lower, and $\downarrow$ the minority spin. The labels refer to the magnetization of the magnet in question, so that $\uparrow$ on the left and $\uparrow$ on the right are different spin states unless $\theta=0$. Let $E_s$ be the height of the Fermi energy above the band bottom of spin $s$, and $\phi$ the height of the barrier above the Fermi energy. Then
\begin{equation}
k_s=\frac{\sqrt{2mE_s}}{\hbar},\qquad
\kappa=\frac{\sqrt{2m\phi}}{\hbar},\qquad k_\uparrow>k_\downarrow .
\label{eq:k}
\end{equation}
Quantities of the left magnet carry no prime and those of the right magnet carry one: $k_s$ and $k'_{s'}$. Both $E_\uparrow$ and $E_\downarrow$ are positive until the contrary is stated.

The barrier potential does not act on the spin. There is no spin-flip scattering and no inelastic scattering. Spin states nevertheless mix when $\theta\neq0$, because a spin that is an eigenstate on the left is a superposition of the two eigenstates on the right. In the basis of the left magnet, the right eigenstates are
\begin{equation}
|\!\uparrow'\rangle=\begin{pmatrix}\cos\frac{\theta}{2}\\[2pt] \sin\frac{\theta}{2}\end{pmatrix},\qquad
|\!\downarrow'\rangle=\begin{pmatrix}-\sin\frac{\theta}{2}\\[2pt] \cos\frac{\theta}{2}\end{pmatrix}.
\label{eq:spinors}
\end{equation}
The squared overlaps that will be needed follow at once:
\begin{equation}
|\langle\uparrow'|\!\uparrow\rangle|^2=|\langle\downarrow'|\!\downarrow\rangle|^2=\cos^2\tfrac{\theta}{2},\qquad
|\langle\uparrow'|\!\downarrow\rangle|^2=|\langle\downarrow'|\!\uparrow\rangle|^2=\sin^2\tfrac{\theta}{2}.
\label{eq:overlap}
\end{equation}

\subsection{From transmission to conductance}

The layers are uniform in their plane, so the wavevector $\mathbf q$ parallel to the interfaces is conserved. For fixed $\mathbf q$ and fixed incident spin the problem is one-dimensional. Electrons with normal wavevector between $k$ and $k+dk$ have the density $dk/2\pi$ and the velocity $v=\hbar^{-1}dE/dk$. If a fraction $T$ of them is transmitted, they carry the current
\begin{equation}
dI=e\,v\,T\,\frac{dk}{2\pi}=\frac{e}{h}\,T\,dE ,
\label{eq:landauer1}
\end{equation}
since the velocity cancels the density of states. At zero temperature and small voltage $V$, the states that contribute to the net current fill an energy window $eV$ at the Fermi energy. The current is therefore $(e^2/h)TV$. There are $d^2q/(2\pi)^2$ parallel wavevectors per unit area, hence
\begin{equation}
\frac{G}{\text{area}}=\frac{e^2}{h}\int\frac{d^2q}{(2\pi)^2}\,T(q),\qquad
T(q)=\sum_{s,s'}T_{s's}(q).
\label{eq:landauer}
\end{equation}
$T_{s's}$ is the probability that an electron incident with spin $s$ leaves with spin $s'$. The rest of this part evaluates $T$ at $q=0$.

\subsection{Wave matching}

Let an electron of spin $s$ arrive from the left with unit amplitude. Its two-component wave function is
\begin{equation}
\psi(x)=
\begin{cases}
|s\rangle e^{ik_sx}+\sum_u r_u|u\rangle e^{-ik_ux}, & x<0,\\[3pt]
\mathbf a\,e^{-\kappa x}+\mathbf b\,e^{\kappa(x-2d)}, & 0<x<d,\\[3pt]
e^{-\kappa d}\sum_{s'}t_{s'}|s'\rangle e^{ik'_{s'}(x-d)}, & x>d,
\end{cases}
\label{eq:ansatz}
\end{equation}
where $\mathbf a$ and $\mathbf b$ are spinors. The exponentials have been chosen so that $\mathbf a$, $\mathbf b$ and $t_{s'}$ remain of order one for a thick barrier. The small quantity of the problem is
\begin{equation}
\varepsilon=e^{-2\kappa d}.
\label{eq:eps}
\end{equation}

The potential is finite and the mass uniform, so $\psi$ and $d\psi/dx$ are continuous. At $x=0$ the component along the left eigenstate $u$ gives
\begin{align}
\delta_{us}+r_u&=a_u+\varepsilon b_u, \label{eq:m1}\\
ik_u(\delta_{us}-r_u)&=-\kappa a_u+\kappa\varepsilon b_u. \label{eq:m2}
\end{align}
Multiplying (\ref{eq:m1}) by $ik_u$ and adding (\ref{eq:m2}) removes $r_u$:
\begin{equation}
2ik_u\delta_{us}=(ik_u-\kappa)a_u+(ik_u+\kappa)\varepsilon b_u .
\label{eq:m3}
\end{equation}
Because $ik_u-\kappa=i(k_u+i\kappa)$ and $ik_u+\kappa=i(k_u-i\kappa)$, this becomes
\begin{equation}
a_u=\frac{2k_s}{k_s+i\kappa}\,\delta_{us}-\varepsilon\,\frac{k_u-i\kappa}{k_u+i\kappa}\,b_u .
\label{eq:a}
\end{equation}

At $x=d$ both barrier waves have the factor $e^{-\kappa d}$, which cancels. Let $a'_{s'}=\langle s'|\mathbf a\rangle$ and $b'_{s'}=\langle s'|\mathbf b\rangle$ be the components along the right eigenstates. Continuity requires
\begin{align}
a'_{s'}+b'_{s'}&=t_{s'}, \label{eq:m4}\\
-\kappa a'_{s'}+\kappa b'_{s'}&=ik'_{s'}t_{s'}. \label{eq:m5}
\end{align}
Multiplying (\ref{eq:m4}) by $\kappa$ and subtracting (\ref{eq:m5}) gives $2\kappa a'_{s'}=(\kappa-ik'_{s'})t_{s'}$. Inserting this in (\ref{eq:m4}) gives $b'_{s'}$ as well:
\begin{equation}
t_{s'}=\frac{2\kappa}{\kappa-ik'_{s'}}\,a'_{s'},\qquad
b'_{s'}=\frac{\kappa+ik'_{s'}}{\kappa-ik'_{s'}}\,a'_{s'} .
\label{eq:t}
\end{equation}

No approximation has been made so far. The wave $\mathbf b$ that returns from the right interface affects the entry amplitude (\ref{eq:a}) through the term with $\varepsilon$, and the size of this effect can be bounded. For real wavevectors the fractions that multiply $b_u$ in (\ref{eq:a}) and $a'_{s'}$ in (\ref{eq:t}) have modulus one. The spinors $\mathbf a$ and $\mathbf b$ thus have equal norm. With $\mathbf a_0$ denoting the first term of (\ref{eq:a}), it follows that $|\mathbf a-\mathbf a_0|=\varepsilon|\mathbf a|\le\varepsilon(|\mathbf a_0|+|\mathbf a-\mathbf a_0|)$, or
\begin{equation}
|\mathbf a-\mathbf a_0|\le\frac{\varepsilon}{1-\varepsilon}\,|\mathbf a_0| .
\label{eq:bound}
\end{equation}
For a thick barrier $\mathbf a$ may be replaced by $\mathbf a_0$, with an error of order $\varepsilon$ relative to the entry amplitude. Multiple reflections inside the barrier are thereby dropped, and the two interfaces act independently.

\subsection{Transmission probabilities}

With $\mathbf a=\mathbf a_0$ the transmitted amplitude in (\ref{eq:t}) is
\begin{equation}
t_{s'}=\frac{2\kappa}{\kappa-ik'_{s'}}\;\langle s'|s\rangle\;\frac{2k_s}{k_s+i\kappa}.
\label{eq:tfull}
\end{equation}
The incident flux is $\hbar k_s/m$. The transmitted flux in channel $s'$ is $(\hbar k'_{s'}/m)\,\varepsilon|t_{s'}|^2$, where $\varepsilon$ is the square of the factor $e^{-\kappa d}$ in (\ref{eq:ansatz}). Their ratio is
\begin{align}
T_{s's}&=\varepsilon\,\frac{k'_{s'}}{k_s}\;
\frac{4\kappa^2}{\kappa^2+k_{s'}'^2}\;\frac{4k_s^2}{\kappa^2+k_s^2}\;|\langle s'|s\rangle|^2
\nonumber\\
&=\varepsilon\;\frac{4\kappa k_s}{\kappa^2+k_s^2}\;
\frac{4\kappa k'_{s'}}{\kappa^2+k_{s'}'^2}\;|\langle s'|s\rangle|^2 .
\label{eq:Tss}
\end{align}
In the second line one factor $k_s$ has been cancelled and the two factors $\kappa$ have been shared between the fractions. The probability is now a product of one factor for each interface, an overlap and the decay:
\begin{equation}
T_{s's}=\varepsilon A_sA'_{s'}|\langle s'|s\rangle|^2,\qquad
A_s=\frac{4\kappa k_s}{\kappa^2+k_s^2}.
\label{eq:A}
\end{equation}
$A'_{s'}$ is the same function of $k'_{s'}$. An interface factor may exceed one, since it is not a probability by itself. From $(\kappa-k_s)^2\ge0$ it is at most 2, a value reached at $k_s=\kappa$.

\subsection{The sum over spins}

With the overlaps (\ref{eq:overlap}), the sum of the four probabilities is
\begin{equation}
\frac{T}{\varepsilon}=\cos^2\tfrac{\theta}{2}\,(A_\uparrow A'_\uparrow+A_\downarrow A'_\downarrow)
+\sin^2\tfrac{\theta}{2}\,(A_\uparrow A'_\downarrow+A_\downarrow A'_\uparrow).
\label{eq:sum1}
\end{equation}
Now $\cos^2\frac{\theta}{2}=\frac12(1+\cos\theta)$ and $\sin^2\frac{\theta}{2}=\frac12(1-\cos\theta)$. The terms without $\cos\theta$ contain all four products with a plus sign. Those with $\cos\theta$ contain the products of unlike labels with a minus sign. Both groups factorize:
\begin{equation}
\frac{T}{\varepsilon}=\tfrac12(A_\uparrow+A_\downarrow)(A'_\uparrow+A'_\downarrow)
+\tfrac12(A_\uparrow-A_\downarrow)(A'_\uparrow-A'_\downarrow)\cos\theta .
\label{eq:sum2}
\end{equation}
Taking the first term outside a bracket gives
\begin{equation}
T=\tfrac12\,\varepsilon\,(A_\uparrow+A_\downarrow)(A'_\uparrow+A'_\downarrow)
\left(1+P_LP_R\cos\theta\right),\qquad
P=\frac{A_\uparrow-A_\downarrow}{A_\uparrow+A_\downarrow},
\label{eq:T}
\end{equation}
where $P_L$ is formed with $A_s$ and $P_R$ with $A'_{s'}$.

\subsection{Slonczewski's factor}

It remains to express $P$ by the wavevectors. Brought to a common denominator, the difference (upper sign) and the sum (lower sign) of the interface factors are
\begin{equation}
A_\uparrow\mp A_\downarrow=4\kappa\,
\frac{k_\uparrow(\kappa^2+k_\downarrow^2)\mp k_\downarrow(\kappa^2+k_\uparrow^2)}
{(\kappa^2+k_\uparrow^2)(\kappa^2+k_\downarrow^2)} .
\label{eq:common}
\end{equation}
The numerators are expanded and regrouped:
\begin{align}
\kappa^2k_\uparrow+k_\uparrow k_\downarrow^2-\kappa^2k_\downarrow-k_\downarrow k_\uparrow^2
&=\kappa^2(k_\uparrow-k_\downarrow)-k_\uparrow k_\downarrow(k_\uparrow-k_\downarrow)\nonumber\\
&=(k_\uparrow-k_\downarrow)(\kappa^2-k_\uparrow k_\downarrow),\label{eq:minus}\\
\kappa^2k_\uparrow+k_\uparrow k_\downarrow^2+\kappa^2k_\downarrow+k_\downarrow k_\uparrow^2
&=\kappa^2(k_\uparrow+k_\downarrow)+k_\uparrow k_\downarrow(k_\uparrow+k_\downarrow)\nonumber\\
&=(k_\uparrow+k_\downarrow)(\kappa^2+k_\uparrow k_\downarrow).\label{eq:plus}
\end{align}
In the ratio that defines $P$ the prefactor $4\kappa$ and the common denominator cancel. Dividing (\ref{eq:minus}) by (\ref{eq:plus}) gives (\ref{eq:P}).

Two limits show what the second fraction does. For a high barrier, $\kappa^2\gg k_\uparrow k_\downarrow$, it tends to 1 and $P$ becomes the bulk polarization. For a low barrier, $\kappa^2\ll k_\uparrow k_\downarrow$, it tends to $-1$ and $P$ becomes the bulk polarization with reversed sign. The second limit still requires $\kappa d\gg1$, so a low barrier must be correspondingly thicker.

\section{Meaning, range of validity and a worked example}

\subsection{What is taken over}

For a magnet with Fermi wavevectors $k_\uparrow>k_\downarrow$ and a barrier with decay constant $\kappa$ and thickness $d$, the interface factors are $A_s=4\kappa k_s/(\kappa^2+k_s^2)$. A prime marks the right magnet. At normal incidence, and up to relative corrections of order $\varepsilon=e^{-2\kappa d}$, the transmission summed over spins is (\ref{eq:T}), with $P=(A_\uparrow-A_\downarrow)/(A_\uparrow+A_\downarrow)$. This ratio equals Slonczewski's expression (\ref{eq:P}). The conductance follows from the integral (\ref{eq:landauer}) over the parallel wavevector $\mathbf q$. $E_s$ and $\phi$ are the heights of the Fermi energy above the band bottom of spin $s$ and of the barrier above the Fermi energy.

\subsection{Polarization at the interface}

The bulk density of states of free electrons follows from the number of filled states per volume and spin, $k_s^3/6\pi^2$. Its energy derivative is $mk_s/2\pi^2\hbar^2$, proportional to $k_s$. The first fraction in (\ref{eq:P}) is therefore the bulk polarization, as stated.

The full $P$ is the polarization of a different density of states. Consider the electrons that arrive at normal incidence, and weight them with their probability density at the interface $x=0$. By the first term of (\ref{eq:a}), a unit incident wave has $|\psi_s(0)|^2=4k_s^2/(\kappa^2+k_s^2)$ there. The density of incident states per energy is $(2\pi)^{-1}dk/dE=m/2\pi\hbar^2k_s$. The product is
\begin{equation}
N_s=\frac{m}{2\pi\hbar^2k_s}\,\frac{4k_s^2}{\kappa^2+k_s^2}
=\frac{m}{2\pi\hbar^2\kappa}\,A_s ,
\label{eq:ldos}
\end{equation}
so that $P=(N_\uparrow-N_\downarrow)/(N_\uparrow+N_\downarrow)$. For $k_s\ll\kappa$ the wave nearly has a node at the interface, and $N_s$ grows in proportion to $k_s$. For $k_s\gg\kappa$ the probability density at the interface saturates at 4, while the density of incident states falls as $1/k_s$. Between the two regimes lies the maximum at $k_s=\kappa$.

The sign change of $P$ follows from a symmetry of $A_s$. Replacing $k$ by $\kappa^2/k$ leaves the interface factor unchanged:
\begin{equation}
\frac{4\kappa(\kappa^2/k)}{\kappa^2+\kappa^4/k^2}=\frac{4\kappa^3k}{\kappa^2k^2+\kappa^4}
=\frac{4\kappa k}{\kappa^2+k^2}.
\label{eq:sym}
\end{equation}
At normal incidence, majority and minority electrons therefore tunnel equally well when $k_\uparrow=\kappa^2/k_\downarrow$, that is, when $\kappa^2=k_\uparrow k_\downarrow$. By (\ref{eq:k}) this condition reads $\phi=\sqrt{E_\uparrow E_\downarrow}$. Below this barrier height the minority electrons dominate at normal incidence, and hence also in the conductance if the barrier is thick enough.

\subsection{Magnetoresistance}

Let $G_P$ and $G_{AP}$ be the conductances for parallel ($\theta=0$) and antiparallel ($\theta=\pi$) magnetizations. In the thick-barrier limit, (\ref{eq:law}) gives
\begin{equation}
\frac{G_P-G_{AP}}{G_{AP}}=\frac{2P_LP_R}{1-P_LP_R}.
\label{eq:tmr}
\end{equation}
With two identical magnets this is $2P^2/(1-P^2)$. It does not reveal the sign of $P$, and it vanishes at the sign change. With unlike magnets $P_L$ and $P_R$ may have opposite signs, and the parallel arrangement then conducts less well.

\subsection{No minority states at the Fermi energy}

If the minority band bottom lies above the Fermi energy, $k_\downarrow=ip$ with $p>0$. The minority wave decays into the magnet and carries no flux, so only majority electrons arrive or leave. With two such magnets $\uparrow\to\uparrow'$ is the one open process, and (\ref{eq:A}) gives $T=\varepsilon A_\uparrow A'_\uparrow\cos^2\frac{\theta}{2}$, proportional to $1+\cos\theta$. Each magnet has $P=1$. The bound (\ref{eq:bound}) remains valid, because the fractions in (\ref{eq:a}) and (\ref{eq:t}) then have modulus at most one.

Inserting $k_\downarrow=ip$ in (\ref{eq:P}) would be wrong. The numerator $(k_\uparrow-ip)(\kappa^2-ik_\uparrow p)$ is the complex conjugate of the denominator, so the result would be a phase factor, in general different from 1. The derivation of (\ref{eq:P}) used $|k_s+i\kappa|^2=k_s^2+\kappa^2$, which requires a real wavevector. As $k_\downarrow$ tends to zero from the real side, (\ref{eq:P}) does tend to 1.

\subsection{Sum over parallel wavevectors}

An electron with parallel wavevector $q$ has less energy for its normal motion. In the wave equation this replaces
\begin{equation}
k_s^2\to k_s^2-q^2,\qquad \kappa^2\to\kappa^2+q^2 .
\label{eq:shift}
\end{equation}
The denominator $\kappa^2+k_s^2$ of the interface factor does not change. Only its numerator does:
\begin{equation}
A_s(q)=A_s\sqrt{1+\frac{q^2}{\kappa^2}}\,\sqrt{1-\frac{q^2}{k_s^2}} .
\label{eq:Aq}
\end{equation}
The decay exponent grows with $q$. Expanding the square root gives
\begin{equation}
2d\sqrt{\kappa^2+q^2}=2\kappa d+\frac{q^2d}{\kappa}-\frac{q^4d}{4\kappa^3}+\dots
\label{eq:exponent}
\end{equation}
A thick barrier thus selects small $q$, with the Gaussian weight $e^{-q^2d/\kappa}$. If this weight is narrow enough for $A_s(q)$ to be replaced by $A_s$, the integral (\ref{eq:landauer}) needs only
\begin{equation}
\int\frac{d^2q}{(2\pi)^2}\,e^{-q^2d/\kappa}
=\frac1{4\pi}\int_0^\infty d(q^2)\,e^{-q^2d/\kappa}=\frac{\kappa}{4\pi d},
\label{eq:gauss}
\end{equation}
and the conductance is
\begin{equation}
\frac{G}{\text{area}}\simeq\frac{e^2}{h}\,\frac{\kappa}{4\pi d}\,T(q=0).
\label{eq:G}
\end{equation}
The angular factor of $T(0)$ passes unchanged to $G$, which proves (\ref{eq:law}) with (\ref{eq:P}) in the limit of large $d$.

The mean of $q^2$ under the Gaussian weight is $\kappa/d$. It must be small compared with $\kappa^2$ and with the smallest $k_s^2$, which gives two conditions:
\begin{equation}
\kappa d\gg1,\qquad d\gg\frac{\kappa}{k_\downarrow^2}.
\label{eq:cond}
\end{equation}
The second is the stricter one when $k_\downarrow<\kappa$.

\subsection{First correction in the thickness}

To first order in $1/d$, the product $A_s(q)A'_{s'}(q)$ is expanded to order $q^2$, and the quartic term of (\ref{eq:exponent}) is taken down from the exponent. With the averages $\langle q^2\rangle=\kappa/d$ and $\langle q^4\rangle=2\kappa^2/d^2$, each product is multiplied by
\begin{align}
&1+\frac{\kappa}{d}\left(\frac1{\kappa^2}-\frac1{2k_s^2}-\frac1{2k_{s'}'^2}\right)
+\frac{d}{4\kappa^3}\,\frac{2\kappa^2}{d^2}\nonumber\\
&\qquad=1+\frac{3}{2\kappa d}-\frac{\kappa}{2d\,k_s^2}-\frac{\kappa}{2d\,k_{s'}'^2}.
\label{eq:corr}
\end{align}
The term $3/2\kappa d$ is common to all spins and drops out of the polarization. To this order the others amount to replacing $A_s$ by $A_s(1-\kappa/2dk_s^2)$ in each magnet. The logarithm of the ratio $\rho=A_\uparrow/A_\downarrow$ changes by
\begin{equation}
\delta\ln\rho=\frac{\kappa}{2d}\left(\frac1{k_\downarrow^2}-\frac1{k_\uparrow^2}\right).
\label{eq:dln}
\end{equation}
From $P=(\rho-1)/(\rho+1)$ one has $dP/d\rho=2/(\rho+1)^2$ and $1-P^2=4\rho/(\rho+1)^2$, hence $dP=\frac12(1-P^2)\,d\ln\rho$. The effective polarization at finite thickness is
\begin{equation}
P_{\rm eff}\simeq P+(1-P^2)\,\frac{\kappa}{4d}\left(\frac1{k_\downarrow^2}-\frac1{k_\uparrow^2}\right).
\label{eq:Peff}
\end{equation}
The correction is positive. By (\ref{eq:Aq}), tunneling of spin $s$ stops at the edge $q=k_s$ of its Fermi disc, so a spread in $q$ costs the minority electrons more.

For identical magnets $P_{\rm eff}$ is obtained from $P_{\rm eff}^2=(G_P-G_{AP})/(G_P+G_{AP})$, with the sign of $P$. Equation (\ref{eq:Peff}) then requires a correction small compared with $|P|$. At $P=0$ the neglected terms of order $1/d^2$ in $P_{\rm eff}^2$ are the leading ones.

\subsection{Worked example}

Take two identical magnets with the round model values $E_\uparrow=2.25$~eV and $E_\downarrow=0.25$~eV, and a barrier with $\phi=3$~eV. Equation (\ref{eq:k}) gives $k_\uparrow=7.685$, $k_\downarrow=2.562$ and $\kappa=8.874$~nm$^{-1}$. The interface factors are
\begin{align}
A_\uparrow&=\frac{4(8.874)(7.685)}{8.874^2+7.685^2}=1.979,\nonumber\\
A_\downarrow&=\frac{4(8.874)(2.562)}{8.874^2+2.562^2}=1.066 .
\label{eq:exA}
\end{align}
Since $k_s^2\propto E_s$ and $\kappa^2\propto\phi$, the two fractions of (\ref{eq:P}) can be found from energies. With $\sqrt{E_\uparrow}:\sqrt{E_\downarrow}=3:1$ and $\sqrt{E_\uparrow E_\downarrow}=0.75$~eV,
\begin{equation}
P=\frac{3-1}{3+1}\;\frac{3-0.75}{3+0.75}=0.50\times0.60=0.30 .
\label{eq:exP}
\end{equation}
The interface reduces the bulk polarization from 0.50 to 0.30. The magnetoresistance in the thick-barrier limit is $2(0.09)/0.91=19.8\%$.

At other barrier heights $P$ is $-0.25$ for 0.25~eV, zero for 0.75~eV, 0.17 for 1.5~eV and 0.44 for 12~eV. Now replace one magnet by another with $E_\uparrow=16$~eV and $E_\downarrow=4$~eV, and keep $\phi=3$~eV. Its polarization is $\frac13\times(3-8)/(3+8)=-0.152$. By (\ref{eq:tmr}) the unlike pair has the inverse magnetoresistance $2(0.30)(-0.152)/(1+0.0455)=-8.7\%$ in the same limit.

For the identical pair at finite thickness, the matching equations (\ref{eq:m1})--(\ref{eq:m5}) were solved numerically for each $q$, with the returning wave and the decaying minority waves at $q>k_\downarrow$ retained. The integral over $q^2$ was done by Gauss--Legendre quadrature. The coefficient of $1/d$ in (\ref{eq:Peff}) is 0.273~nm. The results are:
\begin{center}
\begin{tabular}{rccc}
$d$ (nm) & $P_{\rm eff}$ & Eq.~(\ref{eq:Peff}) & $(G_P-G_{AP})/G_{AP}$\\
1 & 0.666 & 0.573 & 159\%\\
2 & 0.531 & 0.437 & 78.5\%\\
5 & 0.382 & 0.355 & 34.2\%\\
10 & 0.333 & 0.327 & 24.9\%\\
20 & 0.315 & 0.314 & 22.0\%\\
200 & 0.301 & 0.301 & 20.0\%
\end{tabular}
\end{center}

The limit is approached slowly. The rows from 5~nm on serve only to show it, since at 5~nm $\varepsilon$ is about $3\times10^{-39}$, far too small for a measurable tunnel current. At 2~nm the transmission factor $\varepsilon$ is already $3.8\times10^{-16}$, yet the magnetoresistance is about four times its limiting value. The exponential smallness of $\varepsilon$ secures the first condition in (\ref{eq:cond}) but not the second, whose length $\kappa/k_\downarrow^2$ is 1.35~nm. The part of the Gaussian weight outside the minority Fermi disc is $e^{-k_\downarrow^2d/\kappa}=e^{-2/1.35}\approx0.23$. There only majority electrons tunnel, with polarization 1. Inside the disc the polarization also rises towards 1 as $q$ approaches the edge, because $A_\downarrow(q)$ vanishes there by (\ref{eq:Aq}). This is how $P_{\rm eff}$ can exceed the bulk value 0.50 at 1 and 2~nm, although (\ref{eq:P}) cannot.

The conductances per area at 2~nm are $2.35\times10^{-14}$~S/$\mu$m$^2$ for parallel and $1.32\times10^{-14}$~S/$\mu$m$^2$ for antiparallel magnetizations. Their mean is 0.75 of the value that (\ref{eq:G}) gives at $\theta=90^\circ$. At 10~nm the corresponding ratio is 0.96.

\subsection{Where the result fails}

Equation (\ref{eq:P}) is a property of the magnet and the barrier together, within this model and in the limit (\ref{eq:cond}). For a barrier so thin that $\varepsilon$ is not small, the returning wave in (\ref{eq:a}) couples the two interfaces, and the product form (\ref{eq:A}) is lost. For a small minority Fermi disc, the product form holds at each $q$, but the average over $q$ differs from the value at $q=0$ until $d$ is much larger than $\kappa/k_\downarrow^2$. A graded interface, or bands that are not parabolic with a common mass, change the matching, and the interface factors must then be calculated anew. Scattering that changes $\mathbf q$ or the spin couples channels that were treated here as separate, so that new interface factors alone need not suffice.
